\section*{What Density Does Charge Pumping Return for a Parabolic Trap Distribution?}

\section*{The device and the measurement}

An n-channel silicon MOSFET has an 8 nm SiO$_2$ gate oxide, a gate area $A=100\ \mu\mathrm{m}^2$ and a channel length of 1 $\mu$m. Source, drain and substrate are grounded. The gate is driven by a trapezoidal pulse of frequency $f=100$ kHz and swing $\Delta V_G=4$ V, with rising and falling edges of equal duration $t_{\rm edge}$. The pulse takes the surface from strong inversion to accumulation and back. The threshold voltage $V_T$ lies 1.064 V above the flat-band voltage $V_{FB}$.

Energy $E$ is measured from midgap. The interface-state density, per unit area and energy, is
\begin{equation}
D(E)=D_0\left(1+\frac{E^2}{E_0^2}\right),
\label{eq:D}
\end{equation}
with $D_0=1.0\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ and $E_0=0.30$ eV. At $T=300$ K, $kT=0.02585$ eV. Take an intrinsic density $n_i=10^{10}\ \mathrm{cm^{-3}}$, a thermal speed $v=10^7$ cm/s and, for both carriers, a capture cross-section $\sigma=10^{-15}\ \mathrm{cm^2}$. Until part (e), the intrinsic level is placed at midgap.

\section*{(a) The returned density}

\textbf{Question.} Suppose that every state within a window of full width $W$, centred on midgap, is filled from the channel and emptied by substrate holes once per period, and that no other state contributes. The experimenter divides the pumped charge by $qAW$. What density is obtained, and how is it related to the midgap density?

\textbf{Answer.} Each active state transfers one electron from the channel to the substrate per period. With $N$ active states per unit area, the magnitude of the current is
\begin{equation}
I_{cp}=qfAN,\qquad N=\int_{-W/2}^{W/2}D(E)\,dE .
\end{equation}
The antiderivative of $E^2$ is $E^3/3$. Its two limits contribute equally:
\begin{align}
N&=D_0\left\{W+\frac{1}{3E_0^2}\left[\frac{W^3}{8}-\left(-\frac{W^3}{8}\right)\right]\right\}\notag\\
&=D_0\left(W+\frac{W^3}{12E_0^2}\right).
\end{align}
The returned density is therefore
\begin{equation}
\bar D\equiv\frac{I_{cp}}{qfAW}=\frac{N}{W}
=D_0\left(1+\frac{W^2}{12E_0^2}\right).
\label{eq:mean}
\end{equation}
This is the average of $D$ over the window. It exceeds $D(0)=D_0$ because the density has its minimum at midgap, so every other state in the window raises the average. The two agree in the limit $W\ll E_0$.

The factor 12 belongs to the full width. In terms of the half-width $a=W/2$ the relative excess is $a^2/(3E_0^2)$. A term in $D$ proportional to $E$ would leave $\bar D$ unchanged, since its integral over a symmetric window vanishes. For a density that peaks at midgap, $D_0(1-E^2/E_1^2)$, the same integration gives $\bar D=D_0[1-W^2/(12E_1^2)]$, provided $W/2\le E_1$ so that the density stays non-negative. Charge pumping then underestimates the midgap value.

\section*{(b) The width of the window}

\textbf{Question.} Derive the electron emission rate of a state at $E$. Hence find $W$, taking emission to act while the gate moves between $V_T$ and $V_{FB}$, and placing each edge where the emission rate times the emission time is one. Evaluate $W$, $\bar D$ and $I_{cp}$ for $t_{\rm edge}=200$ ns.

\textbf{Answer.} Let $F$ be the occupation probability of the state and $n$ the electron density at the surface. In equilibrium capture balances emission:
\begin{equation}
v\sigma n(1-F)=e_nF .
\end{equation}
With Fermi level $E_F$, unit trap degeneracy and non-degenerate electrons, $(1-F)/F=e^{(E-E_F)/kT}$ and $n=n_ie^{E_F/kT}$. The Fermi level cancels:
\begin{equation}
e_n(E)=v\sigma n_i\,e^{E/kT}.
\end{equation}
The same argument for holes gives $e_p(E)=v\sigma n_i\,e^{-E/kT}$.

The gate voltage changes at the rate $\Delta V_G/t_{\rm edge}$, so it crosses the interval from $V_T$ to $V_{FB}$ in
\begin{equation}
t_{em}=t_{\rm edge}\,\frac{V_T-V_{FB}}{\Delta V_G}
=200\ \mathrm{ns}\times\frac{1.064}{4}=53.2\ \mathrm{ns}.
\end{equation}
A state with $e_nt_{em}\gg1$ returns its electron to the conduction band before holes arrive, and contributes no net charge. The upper edge, where $e_nt_{em}=1$, is at $E=kT\ln[1/(v\sigma n_it_{em})]$. On the rising edge, hole emission sets the lower edge at the opposite energy. Hence
\begin{equation}
W=2kT\ln\frac{1}{v\sigma n_it_{em}} .
\label{eq:W}
\end{equation}
Here $v\sigma n_i=100\ \mathrm{s^{-1}}$ and $v\sigma n_it_{em}=5.32\times10^{-6}$, whose inverse has logarithm 12.14. This gives $W=0.628$ eV. Equation (\ref{eq:mean}) then yields
\begin{equation}
\frac{W^2}{12E_0^2}=\frac{0.3943}{1.080}=0.365,\qquad
\bar D=1.365\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}.
\end{equation}
The returned value lies 36.5\% above the midgap density. The pumped density is $N=\bar DW=8.57\times10^{9}\ \mathrm{cm^{-2}}$, and with $A=10^{-6}\ \mathrm{cm^2}$
\begin{equation}
I_{cp}=(1.602\times10^{-19})(10^5)(10^{-6})(8.57\times10^{9})\ \mathrm{A}
=137\ \mathrm{pA}.
\end{equation}

\section*{(c) Which energy does the result describe?}

\textbf{Question.} At what energy does the local density equal $\bar D$? What density is obtained instead from the derivative $dN/dW$?

\textbf{Answer.} Setting $D(E_*)=\bar D$ gives $E_*^2=W^2/12$, or
\begin{equation}
|E_*|=\frac{W}{2\sqrt3}=0.181\ \mathrm{eV}.
\end{equation}
When $W$ grows by $dW$, each edge moves outward by $dW/2$. Therefore
\begin{equation}
\frac{dN}{dW}=\frac12\left[D\!\left(\frac W2\right)+D\!\left(-\frac W2\right)\right]
=D_0\left(1+\frac{W^2}{4E_0^2}\right).
\end{equation}
Its value is $2.10\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. The derivative samples the edges of the window, where this density is largest, and is thus farther from the midgap value than the average is.

\section*{(d) Recovering the midgap density}

\textbf{Question.} A second measurement uses $t_{\rm edge}=2000$ ns, all else being held fixed. Show how the two results determine $D_0$ if the density is known to be quadratic, and examine the sensitivity to errors.

\textbf{Answer.} The emission time is ten times longer, so Eq.~(\ref{eq:W}) reduces the window by $2kT\ln10=0.119$ eV, to $W_2=0.509$ eV. The returned density becomes $\bar D_2=1.240\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. Label the first measurement 1. Both results have the form $\bar D_j=D_0+cW_j^2$, with $c=D_0/(12E_0^2)$. Multiply the second by $W_1^2$, the first by $W_2^2$, and subtract; the terms in $c$ cancel:
\begin{equation}
D_0=\frac{W_1^2\bar D_2-W_2^2\bar D_1}{W_1^2-W_2^2}.
\label{eq:two}
\end{equation}
In units of $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$,
\begin{equation}
D_0=\frac{0.3943\times1.2397-0.2589\times1.3650}{0.3943-0.2589}=1.00 .
\end{equation}
The weights of $\bar D_2$ and $\bar D_1$ are $2.91$ and $-1.91$. A 1\% error in $\bar D_2$ alone moves the inferred $D_0$ by $2.91\times1.24\%=3.6\%$, and a 1\% error in $\bar D_1$ alone moves it by 2.6\%. Moreover, the states near midgap lie inside both windows. Their density is inferred through the assumed quadratic shape, not resolved separately.

\section*{(e) A window that is not centred}

\textbf{Question.} Let the intrinsic level lie at $E_i$, and let the electron and hole cross-sections be $\sigma_n$ and $\sigma_p$. Find the centre $\delta$ of the window and the new $\bar D$. Evaluate them for $E_i=-5.6$ meV and $\sigma_p/\sigma_n=0.1$, holding $\sqrt{\sigma_n\sigma_p}=10^{-15}\ \mathrm{cm^2}$ and $t_{\rm edge}=200$ ns fixed.

\textbf{Answer.} The emission rates now depend on $E-E_i$, so the edges are
\begin{equation}
E_\pm=E_i\pm kT\ln\frac{1}{v\sigma_{n,p}n_it_{em}},
\end{equation}
with $\sigma_n$ for the upper sign and $\sigma_p$ for the lower. Their difference contains the product $\sigma_n\sigma_p$, so $W$ is unchanged. Half their sum is
\begin{equation}
\delta=E_i+\frac{kT}{2}\ln\frac{\sigma_p}{\sigma_n}
=-5.6-29.8=-35\ \mathrm{meV}.
\end{equation}
Write $E=\delta+u$ with $-W/2<u<W/2$. In $E^2=\delta^2+2\delta u+u^2$ the middle term averages to zero and the last to $W^2/12$, whence
\begin{equation}
\bar D=D_0\left(1+\frac{\delta^2+W^2/12}{E_0^2}\right).
\end{equation}
The result is $1.379\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, 1.0\% above the centred value. The shift enters quadratically because the density is symmetric; a linear term in $D$ would make $\bar D$ sensitive to $\delta$ at first order.

\section*{(f) Soft edges}

\textbf{Question.} Emission is a random process, so the edges are not sharp. Return to the centred window and find the pumped charge when carriers survive the emission interval with exponential probability. By how much does the density obtained with the sharp width $W$ change?

\textbf{Answer.} After inversion the state holds an electron. It keeps it through the falling edge with probability $S_n=\exp(-e_nt_{em})$ and otherwise returns it to the conduction band. Accumulation then empties the state. It remains empty through the rising edge with probability $S_p=\exp(-e_pt_{em})$, and in that case the channel refills it. The channel supplies $S_p$ electrons and gets back $1-S_n$, so the net number per period is
\begin{equation}
K(E)=S_p-(1-S_n)=S_n+S_p-1 .
\end{equation}
With $a=W/2$, $S_n=\exp[-e^{(E-a)/kT}]$. This is the probability that $X>E$, where $X=a+kT\ln Y$ and $Y$ is an exponentially distributed variable of unit mean. Likewise $1-S_p$ is the probability that $-X'>E$, where $X'$ has the same distribution as $X$. Extending the energy integral beyond the band edges, where $K$ is negligible here, gives
\begin{equation}
N=\int D\,K\,dE=\left\langle\int_{-X'}^{X}D\,dE\right\rangle
=2D_0\left\langle X+\frac{X^3}{3E_0^2}\right\rangle ,
\end{equation}
because the antiderivative of $D$ that vanishes at $E=0$ is odd.

The moments follow from $\langle Y^s\rangle=\Gamma(1+s)$ and the expansion
\begin{equation}
\ln\Gamma(1+s)=-\gamma s+\frac{\pi^2}{12}s^2-\frac{\zeta(3)}{3}s^3+\cdots ,
\end{equation}
where $\gamma=0.5772$ is Euler's constant and $\zeta(3)=1.202$. The coefficient of $s^r/r!$ is the $r$th cumulant of $\ln Y$. Thus $X$ has mean $m=a-\gamma kT$, variance $\pi^2(kT)^2/6$ and third central moment $-2\zeta(3)(kT)^3$. For any variable, $\langle X^3\rangle$ equals $m^3$ plus $3m$ times the variance plus the third central moment, so
\begin{equation}
N=2D_0\left[m+\frac{m^3+\frac{\pi^2}{2}m(kT)^2-2\zeta(3)(kT)^3}{3E_0^2}\right].
\label{eq:soft}
\end{equation}
For the 200 ns edges, $m=0.3139-0.0149=0.2990$ eV, and $N/W=1.279\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. This is 6.3\% below the sharp-window result but still 28\% above $D_0$. The main change is the inward shift $\gamma kT$ of each mean edge.

A numerical solution of the capture and emission equations through the whole pulse, for a substrate doping of $5\times10^{16}\ \mathrm{cm^{-3}}$, assumes neither a window nor an emission time. It gives $1.287\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, 0.65\% above Eq.~(\ref{eq:soft}). For the 2000 ns edges it gives $1.193\times10^{10}$, whereas Eq.~(\ref{eq:soft}) gives $1.152\times10^{10}$ in the same unit. The agreement there is poorer, 3.5\%. The cause of this larger difference was not examined.

Inserting the two simulated densities in Eq.~(\ref{eq:two}), with the sharp widths, returns $1.01\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$. This closeness to $D_0$ rests on a cancellation. Relative to the sharp-window densities, the errors of $-0.047$ and $-0.078$ in $\bar D_2$ and $\bar D_1$, in units of $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, contribute $-0.137$ and $+0.149$. How closely the errors cancel for other pairs of edge times is not examined here.

\section*{(g) Application to a real transistor}

\textbf{Question.} Assess the parameters and the neglected effects. Which uncertain assumption matters most among those you can size?

\textbf{Answer.} A midgap density near $10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ is a rough value for a well-annealed thermal oxide on silicon; electrical stress can raise it considerably. The parabola represents a rise towards both band edges, but real distributions can also have peaks, for which Eq.~(\ref{eq:mean}) does not hold. The largest uncertainty sized here is the cross-section. If both cross-sections were really $10^{-14}\ \mathrm{cm^2}$, the sharp window would be 0.509 eV and $N=0.5088\times1.240\times10^{10}=6.31\times10^9\ \mathrm{cm^{-2}}$. An experimenter who still divided by 0.628 eV would report $1.00\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, 26\% below the value in part (b). Its agreement with $D_0$ would be accidental: too large a divisor offsets the excess from the states away from midgap. If instead both cross-sections were $10^{-16}\ \mathrm{cm^2}$, the same divisor would give $1.80\times10^{10}$, 32\% above the value in part (b). The two-window recovery is more exposed still: with the widths computed for $10^{-15}\ \mathrm{cm^2}$, Eq.~(\ref{eq:two}) returns $0.62\times10^{10}$ and $1.46\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$ in these two cases, in place of $D_0$.

Temperature also changes the window. At 400 K, with $D(E)$, $\sigma$ and $t_{em}$ held fixed, the larger $n_i$ speeds up emission. With $n_i\propto T^{3/2}e^{-E_g/2kT}$, a gap $E_g=1.12$ eV and $v\propto\sqrt T$, the intrinsic density becomes $3.5\times10^{12}\ \mathrm{cm^{-3}}$, and Eq.~(\ref{eq:W}) gives $W=0.424$ eV. The returned density falls to $1.17\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$, 15\% below its 300 K value, although no state has been removed. This figure divides by the 400 K width; dividing by the 300 K width of 0.628 eV would give a value 42\% below. The gap was held constant here. In silicon it narrows on heating and $n_i$ at 400 K is nearer $5\times10^{12}\ \mathrm{cm^{-3}}$, which gives $W\approx0.39$--$0.40$ eV and about $1.14\times10^{10}\ \mathrm{cm^{-2}\,eV^{-1}}$.

The other effects estimated are small for this device. At the top of the pulse, taken 2.45 V above flat band, the oxide field is about 1.85 MV/cm, against a breakdown field of roughly 10 MV/cm, and the direct tunnel current, estimated for a 3.1 eV barrier and an oxide mass of $0.42\,m_e$, is about $10^{-24}$ of the pumped current (about $10^{-27}$ for $0.5\,m_e$). The field was computed with non-degenerate statistics, although the surface electrons are degenerate at the top of the pulse; Fermi--Dirac statistics lower it only to 1.84 MV/cm, and quantization of the inversion layer is not included. That estimate must be repeated for a thinner oxide. Capture takes about 2 ns at a carrier density equal to the doping, compared with a hold time of 4800 ns. For an assumed mobility of 300 cm$^2$/(V s), electrons diffuse along the channel in about 1.3 ns, much less than the 200 ns edge, so few should be left behind to recombine in the substrate. The pumped charge shifts the gate voltage by 3 mV. Slow traps inside the oxide and energy-dependent cross-sections are not included, and their effect has not been estimated. The computed values are collected in the numerical output.

\section*{Computed values}
\begin{verbatim}
Temperature: 300 K; kT: 0.02585 eV
Midgap density D0: 1.000e+10 cm^-2 eV^-1; E0: 0.30 eV
Intrinsic density: 1.0e+10 cm^-3; thermal speed: 1.0e+07 cm/s
Cross-section: 1.0e-15 cm^2; doping: 5.0e+16 cm^-3
Oxide thickness: 8.0 nm; gate area: 100 um^2
Pulse low, high: -2.50, 1.50 V; flat band: -0.95 V
Frequency: 100 kHz
Threshold minus flat band: 1.0641 V
fast: edge time 200 ns, emission time 53.20 ns
fast: full window W 0.6279 eV
fast: returned density 1.3650e+10 cm^-2 eV^-1
fast: excess over midgap 36.50 %
slow: edge time 2000 ns, emission time 532.04 ns
slow: full window W 0.5088 eV
slow: returned density 1.2397e+10 cm^-2 eV^-1
slow: excess over midgap 23.97 %
Pumped states, fast: 8.5710e+09 cm^-2
Charge-pumping current, fast: 137.32 pA
Energy where D equals the mean, fast: 0.1813 eV
Differential density dN/dW, fast: 2.0951e+10 cm^-2 eV^-1
Two-window midgap value, sharp: 1.0000e+10 cm^-2 eV^-1
Soft-edge N/W, fast: 1.2790e+10 cm^-2 eV^-1
Soft-edge change of N, fast: -6.30 %
Simulated N/W, fast: 1.2873e+10 cm^-2 eV^-1
Simulated N/W, slow: 1.1926e+10 cm^-2 eV^-1
Simulated vs sharp N, fast: -5.69 %
Simulated vs sharp N, slow: -3.80 %
Simulated vs soft N, fast: 0.65 %
Simulated 1/e edges, fast: -0.315, 0.315 eV
Two-window midgap value, simulated: 1.0113e+10 cm^-2 eV^-1
Intrinsic-level offset from midgap: -5.58 meV
Window shift with hole/electron cross-section 0.1: -35.34 meV
Returned density with this shift: 1.3789e+10 cm^-2 eV^-1
At 400 K: W 0.4242 eV, returned 1.1666e+10 cm^-2 eV^-1
Oxide field at pulse top: 1.85 MV/cm
log10(tunnel current / pumping current): -23.7 (no unit)
Capture time at carrier density = doping: 2.00 ns
Fast-pulse hold time: 4800 ns
Channel diffusion time for 1 um, mobility 300 cm^2/Vs: 1.29 ns
Gate-voltage shift from pumped charge: 3.18 mV
\end{verbatim}
